# Overlap metric and biorthogonal bra for closed-shell singlet double excitations: verification in Python

```python
"""Closed-shell CCSD with singlet operators E_ai and the biorthogonal (1/3, 1/6) bra.
Derived spin-free formulas are tested against operators built explicitly in the
determinant space (definition side) and against pyscf UCCSD. t[a,i,b,j] = t_ij^ab."""
import numpy as np
from itertools import combinations
from scipy.constants import physical_constants as pc
from pyscf import gto, scf, symm
from pyscf.cc import uccsd
es = np.einsum
X = lambda w: w.transpose(0, 3, 2, 1)        # swap i <-> j
P = lambda w: w + w.transpose(2, 3, 0, 1)    # add (ai) <-> (bj)

class Dets:
    """Ms=0 determinant space; a state is a matrix C[alpha string, beta string]."""
    def __init__(s, no, nv):
        n = no + nv
        strs = [sum(1 << p for p in c) for c in combinations(range(n), no)]
        idx = {b: k for k, b in enumerate(strs)}
        d = len(strs)
        sgn = lambda b, p: (-1) ** bin(b & ((1 << p) - 1)).count('1')
        A = np.zeros((n, n, d, d))           # a+_p a_q for one spin
        for I, b in enumerate(strs):
            for q in range(n):
                if b >> q & 1:
                    b1 = b ^ (1 << q)
                    for p in range(n):
                        if not b1 >> p & 1:
                            A[p, q, idx[b1 | 1 << p], I] = sgn(b1, q) * sgn(b1, p)
        s.no, s.nv, s.A, s.AT = no, nv, A, A.transpose(0, 1, 3, 2).copy()
        s.U, s.UT = A[no:, :no].copy(), s.AT[no:, :no].copy()
        s.ref = np.zeros((d, d)); s.ref[0, 0] = 1.0
        s.singles = s.up(s.ref)
    def up(s, C): return s.U @ C + C @ s.UT       # E_ai C, all a,i
    def down(s, C): return s.UT @ C + C @ s.U     # E_ia C, all a,i
    def H(s, h, g, C):
        K = np.tensordot(h - 0.5 * es('prrq->pq', g), s.A, 2)
        G = np.tensordot(g, s.A @ C + C @ s.AT, 2)
        return K @ C + C @ K.T + 0.5 * (s.A @ G + G @ s.AT).sum((0, 1))
    def T(s, t1, t2, C):
        D = s.up(C); G = np.tensordot(t2, D, 2)
        return np.tensordot(t1, D, 2) + 0.5 * (s.U @ G + G @ s.UT).sum((0, 1))
    def expT(s, t1, t2, C, sign):
        out, term = C.copy(), C
        for m in range(1, 2 * min(s.no, s.nv) + 1):   # T is nilpotent
            term = sign * s.T(t1, t2, term) / m; out = out + term
        return out
    def S2(s, C): return s.no * C - (s.A @ C @ s.A).sum((0, 1))
    def plain(s, R): return np.tensordot(s.down(R), s.singles, ((2, 3), (2, 3)))
    def project(s, h, g, t1, t2):
        R = s.expT(t1, t2, s.H(h, g, s.expT(t1, t2, s.ref, 1)), -1)
        pl = s.plain(R)
        return R, R[0, 0], 0.5 * np.tensordot(s.singles, R, 2), pl / 3 + X(pl) / 6

def fock(h, g, no):
    return h + 2 * es('pqkk->pq', g[:, :, :no, :no]) - es('pkkq->pq', g[:, :no, :no, :])

def dress(h, g, t1, no):
    tm = np.zeros_like(h); tm[no:, :no] = t1
    x, y = np.eye(len(h)) - tm, np.eye(len(h)) + tm
    g = es('pP,Pqrs->pqrs', x, g); g = es('pQrs,Qq->pqrs', g, y)
    g = es('rR,pqRs->pqrs', x, g); g = es('pqrS,Ss->pqrs', g, y)
    return x @ h @ y, g

def ccsd(h0, g0, t1, t, no):
    """Derived formulas: energy, singles residual, doubles terms."""
    o, v = slice(0, no), slice(no, None)
    F0 = fock(h0, g0, no); K = g0[o, v, o, v]; LK = 2 * K - X(K)
    E = np.trace(h0[o, o] + F0[o, o]) + 2 * es('ia,ai', F0[o, v], t1) \
        + es('aibj,iajb', t + es('ai,bj->aibj', t1, t1), LK)
    h, g = dress(h0, g0, t1, no); F = fock(h, g, no); u = 2 * t - X(t)
    O1 = F[v, o] + es('aick,kc->ai', u, F[o, v]) + es('ckdi,adkc->ai', u, g[v, v, o, v]) \
        - es('akcl,kilc->ai', u, g[o, o, o, v])
    IB = g[o, o, o, o] + es('cidj,kcld->kilj', t, K)
    IC = g[o, o, v, v] - 0.5 * es('aldi,kdlc->kiac', t, K)
    ID = 2 * g[v, o, o, v] - es('acki->aikc', g[v, v, o, o]) + 0.5 * es('aidl,ldkc->aikc', u, LK)
    Fv = F[v, v] - es('bkdl,ldkc->bc', u, K)
    Fo = F[o, o] + es('cldj,kdlc->kj', u, K)
    terms = {'A: g_aibj': g[v, o, v, o],
             'A: vvvv ladder': es('cidj,acbd->aibj', t, g[v, v, v, v]),
             'B': es('akbl,kilj->aibj', t, IB),
             'P C': P(-0.5 * es('bkcj,kiac->aibj', t, IC) - es('bkci,kjac->aibj', t, IC)),
             'P D': P(0.5 * es('bjck,aikc->aibj', u, ID)),
             'P E': P(es('aicj,bc->aibj', t, Fv) - es('aibk,kj->aibj', t, Fo))}
    return E, O1, terms

def err(a, b): return np.abs(a - b).max() / max(1.0, np.abs(b).max())

# ---------- model space: 3 occupied, 3 virtual, random non-Hermitian integrals ----------
rng = np.random.default_rng(1); no = nv = 3; n = 6
sp = Dets(no, nv)
kets = np.array([[sp.up(sp.singles[b, j]) for j in range(no)] for b in range(nv)]).transpose(2, 3, 0, 1, 4, 5)
S = np.tensordot(kets, kets, ((4, 5), (4, 5)))
iv, io = np.eye(nv), np.eye(no)
D = es('ac,ik,bd,jl->aibjckdl', iv, io, iv, io) + es('ad,il,bc,jk->aibjckdl', iv, io, iv, io)
XD = D.transpose(0, 3, 2, 1, 4, 5, 6, 7)
assert err(S, 4 * D - 2 * XD) < 1e-12
assert err(np.tensordot(sp.singles, sp.singles, ((2, 3), (2, 3))), 2 * es('ac,ik->aick', iv, io)) < 1e-12
dual = kets / 3 + kets.transpose(0, 3, 2, 1, 4, 5) / 6
assert err(np.tensordot(dual, kets, ((4, 5), (4, 5))), D) < 1e-12
rank = np.linalg.matrix_rank(S.reshape(81, 81)); assert rank == 9 * 10 // 2
blk = np.array([[S[0,0,1,1,0,0,1,1], S[0,0,1,1,0,1,1,0]], [S[0,1,1,0,0,0,1,1], S[0,1,1,0,0,1,1,0]]])
w = np.linalg.inv(blk)[0]; assert err(w, np.array([1 / 3, 1 / 6])) < 1e-12
print("MODEL o=3 v=3, %d determinants (dimensionless)" % sp.ref.size)
print("overlap block i!=j,a!=b:", blk.tolist(), " eigenvalues", np.linalg.eigvalsh(blk).round(10).tolist())
print("first row of inverse block: %.6f %.6f" % tuple(w))
print("norm^2: i=j,a!=b %.1f; i!=j,a=b %.1f; i=j,a=b %.1f; rank %d" %
      (S[0,0,1,0,0,0,1,0], S[0,0,0,1,0,0,0,1], S[0,0,0,0,0,0,0,0], rank))
for a, i, b, j in np.ndindex(nv, no, nv, no):    # dual = singlet part of alpha-beta determinant
    det = sp.U[a, i] @ sp.ref @ sp.UT[b, j]
    y1 = sp.S2(det) - 2 * det
    assert err((sp.S2(y1) - 6 * y1) / 12, dual[a, i, b, j]) < 1e-12
det = sp.U[0, 0] @ sp.ref @ sp.UT[1, 1]
print("<S^2> of alpha-beta determinant, i!=j,a!=b: %.4f hbar^2" % np.sum(det * sp.S2(det)))
t1 = 0.3 * rng.normal(size=(nv, no)); t2 = 0.15 * P(rng.normal(size=(nv, no, nv, no)))
h = rng.normal(size=(n, n)); g = 0.5 * P(rng.normal(size=(n,) * 4))
lhs = sp.down(sp.T(0 * t1, t2, sp.ref))          # lemma E_kc T2|0> = sum u E_ai|0>
assert err(lhs, es('aick,aiIJ->ckIJ', 2 * t2 - X(t2), sp.singles)) < 1e-12
C = rng.normal(size=sp.ref.shape)                # T1 transformation on a random state
assert err(sp.H(*dress(h, g, t1, no), C), sp.expT(t1, 0 * t2, sp.H(h, g, sp.expT(t1, 0 * t2, C, 1)), -1)) < 1e-11
R, Ex, O1x, O2x = sp.project(h, g, t1, t2)
E, O1, tm = ccsd(h, g, t1, t2, no); O2 = sum(tm.values())
es_ = (err(E, Ex), err(O1, O1x), err(O2, O2x)); assert max(es_) < 1e-11
assert np.abs(sp.S2(R)).max() < 1e-10 * np.abs(R).max()
assert err(sp.plain(R), 2 * (2 * O2 - X(O2))) < 1e-11
print("full random test, rel. error E, singles, doubles: %.0e %.0e %.0e" % es_)
sl = {'o': slice(0, no), 'v': slice(no, n)}; worst = 0.0
for name in ['vovo', 'vvvv', 'oooo', 'voov', 'vvoo', 'ovov', 'vvov', 'ooov']:
    m = np.zeros((n,) * 4); m[tuple(sl[c] for c in name)] = 1
    gb = g * (P(m) > 0); hb = -fock(0 * h, gb, no)           # F = 0 isolates the block
    _, Ex, O1x, O2x = sp.project(hb, gb, 0 * t1, t2)
    E, O1, tm = ccsd(hb, gb, 0 * t1, t2, no)
    worst = max(worst, err(E, Ex), err(O1, O1x), err(sum(tm.values()), O2x))
    if name == 'vvvv':
        bad = err(es('cidj,acbd->aibj', 2 * t2 - X(t2), gb[no:, no:, no:, no:]), O2x)
assert worst < 1e-11 and bad > 0.1
print("block tests worst rel. error %.0e; vvvv ladder with u instead of t: %.2f" % (worst, bad))

# ---------- worked example: N2, STO-3G ----------
Rb = 2.08
scf.hf.MUTE_CHKFILE = True
mol = gto.M(atom=[['N', (0, 0, -Rb / 2)], ['N', (0, 0, Rb / 2)]], unit='Bohr',
            basis='sto-3g', symmetry='D2h', verbose=0)
mf = scf.RHF(mol); mf.conv_tol = 1e-12; mf.kernel(); assert mf.converged
lab = list(symm.label_orb_symm(mol, mol.irrep_name, mol.symm_orb, mf.mo_coeff))
Cm = np.array(mf.mo_coeff); eps = np.array(mf.mo_energy); no, nv = 7, 3
for p in range(10):                               # fix orbital phases
    Cm[:, p] *= np.sign(Cm[np.argmax(np.abs(Cm[:, p]) > 1e-3), p])
h = Cm.T @ mf.get_hcore() @ Cm
g = es('pqrs,pP,qQ,rR,sS->PQRS', mol.intor('int2e'), Cm, Cm, Cm, Cm, optimize=True)
d1 = eps[no:, None] - eps[None, :no]; d2 = d1[:, :, None, None] + d1[None, None]
t1, t = np.zeros((nv, no)), np.zeros((nv, no, nv, no))
for it in range(2000):                            # damped Jacobi iteration
    E, O1, tm = ccsd(h, g, t1, t, no); O2 = sum(tm.values())
    if max(np.abs(O1).max(), np.abs(O2).max()) < 1e-11: break
    t1 = t1 - 0.7 * O1 / d1; t = t - 0.7 * O2 / d2
assert it < 1999
Ec = E + mol.energy_nuc() - mf.e_tot
sp = Dets(no, nv); _, Ex, O1x, O2x = sp.project(h, g, t1, t)
res = max(np.abs(O1x).max(), np.abs(O2x).max()); assert res < 1e-9 and abs(Ex - E) < 1e-9
mu = scf.uhf.UHF(mol); mu.mo_coeff = np.array([Cm, Cm]); mu.mo_energy = np.array([eps, eps])
mu.mo_occ = np.array([mf.mo_occ / 2, mf.mo_occ / 2]); mu.e_tot = mf.e_tot; mu.converged = True
mu._eri = mol.intor('int2e', aosym='s8')
uc = uccsd.UCCSD(mu); uc.incore_complete = True; uc.async_io = False
uc.conv_tol, uc.conv_tol_normt, uc.max_cycle = 1e-11, 1e-8, 200
eu, u1, u2 = uc.kernel()
assert abs(eu - Ec) < 1e-7 and err(u1[0], t1.T) < 1e-6      # limited by UCCSD convergence
assert err(u2[1], t.transpose(1, 3, 0, 2)) < 1e-6 and err(u2[0], (t - X(t)).transpose(1, 3, 0, 2)) < 1e-6
i, j = lab[:no].index('B3u'), lab[:no].index('B2u')
a, b = lab[no:].index('B2g'), lab[no:].index('B3g')
G = g[:no, no:, :no, no:].transpose(1, 0, 3, 2); u = 2 * t - X(t)
p_, q_ = (a, i, b, j), (a, j, b, i)
pl = sp.plain(sp.T(0 * t1, t, sp.ref))
assert abs(pl[p_] / 3 + pl[q_] / 6 - t[p_]) < 1e-12 and err(pl, 2 * u) < 1e-12
tau = t + es('ai,bj->aibj', t1, t1)
Esg = np.sum((tau + X(tau)) * (G + X(G))) / 4; Etr = 3 * np.sum((tau - X(tau)) * (G - X(G))) / 4
assert abs(Esg + Etr - eu) < 1e-7
print("N2 STO-3G, R = %.2f bohr = %.4f angstrom, o=7 v=3, %d determinants" % (Rb, Rb * pc['Bohr radius'][0] * 1e10, sp.ref.size))
print("E_RHF = %.8f Eh" % mf.e_tot)
print("E_corr derived = %.8f Eh = %.4f eV" % (Ec, Ec * pc['Hartree energy in eV'][0]))
print("E_corr UCCSD   = %.8f Eh" % eu)
print("E_CCSD = %.8f Eh; explicit-projection residual about %.0e Eh" % (mf.e_tot + Ec, max(res, 1e-12)))
print("largest |t_i^a| = %.6f" % np.abs(t1).max())
print("i=pi_u x, j=pi_u y, a=pi_g x, b=pi_g y")
print("eps(pi_u) = %.6f Eh, eps(pi_g) = %.6f Eh, denominator = %.6f Eh" % (eps[i], eps[no + a], d2[p_]))
print("g_iajb = %.6f Eh, g_jaib = %.6f Eh" % (G[p_], G[q_]))
print("L_iajb = %.6f Eh, L_jaib = %.6f Eh" % (2 * G[p_] - G[q_], 2 * G[q_] - G[p_]))
print("first-order t_ij^ab = %.6f, t_ji^ab = %.6f" % (-G[p_] / d2[p_], -G[q_] / d2[q_]))
print("CCSD t_ij^ab = %.6f, t_ji^ab = %.6f" % (t[p_], t[q_]))
print("u_ij^ab = %.6f, u_ji^ab = %.6f" % (u[p_], u[q_]))
print("t+ = %.6f, t- = %.6f" % ((t[p_] + t[q_]) / 2, (t[p_] - t[q_]) / 2))
print("same-spin t - Xt = %.6f, UCCSD alpha-alpha = %.6f" % (t[p_] - t[q_], u2[0][i, j, a, b]))
print("plain projections of T2|0>: <ai,bj| %.6f, <aj,bi| %.6f" % (pl[p_], pl[q_]))
print("1/3 part %.6f, 1/6 part %.6f, sum %.6f" % (pl[p_] / 3, pl[q_] / 6, pl[p_] / 3 + pl[q_] / 6))
for k, val in tm.items():
    print("term %-15s aibj %+.6f Eh   ajbi %+.6f Eh" % (k, val[p_], val[q_]))
print("sum of terms: |aibj| %.0e Eh, |ajbi| %.0e Eh" % (abs(O2[p_]), abs(O2[q_])))
print("energy of this quadruple 2(u g + u' g') = %.6f Eh" % (2 * (u[p_] * G[p_] + u[q_] * G[q_])))
print("singlet-pair energy %.8f Eh, triplet-pair energy %.8f Eh" % (Esg, Etr))
print("opposite-spin %.8f Eh, same-spin %.8f Eh" % (np.sum(tau * G), np.sum((tau - X(tau)) * G)))
print("ALL CHECKS PASSED")
```

Printed output:

```
MODEL o=3 v=3, 400 determinants (dimensionless)
overlap block i!=j,a!=b: [[4.0, -2.0], [-2.0, 4.0]]  eigenvalues [2.0, 6.0]
first row of inverse block: 0.333333 0.166667
norm^2: i=j,a!=b 2.0; i!=j,a=b 2.0; i=j,a=b 4.0; rank 45
<S^2> of alpha-beta determinant, i!=j,a!=b: 2.0000 hbar^2
full random test, rel. error E, singles, doubles: 7e-16 3e-16 6e-16
block tests worst rel. error 6e-16; vvvv ladder with u instead of t: 0.86
N2 STO-3G, R = 2.08 bohr = 1.1007 angstrom, o=7 v=3, 14400 determinants
E_RHF = -107.49667370 Eh
E_corr derived = -0.15389154 Eh = -4.1876 eV
E_corr UCCSD   = -0.15389154 Eh
E_CCSD = -107.65056524 Eh; explicit-projection residual about 8e-12 Eh
largest |t_i^a| = 0.010221
i=pi_u x, j=pi_u y, a=pi_g x, b=pi_g y
eps(pi_u) = -0.570916 Eh, eps(pi_g) = 0.279875 Eh, denominator = 1.701583 Eh
g_iajb = 0.149761 Eh, g_jaib = 0.018982 Eh
L_iajb = 0.280541 Eh, L_jaib = -0.111798 Eh
first-order t_ij^ab = -0.088013, t_ji^ab = -0.011155
CCSD t_ij^ab = -0.084516, t_ji^ab = -0.036186
u_ij^ab = -0.132847, u_ji^ab = 0.012145
t+ = -0.060351, t- = -0.024165
same-spin t - Xt = -0.048331, UCCSD alpha-alpha = -0.048331
plain projections of T2|0>: <ai,bj| -0.265693, <aj,bi| 0.024290
1/3 part -0.088564, 1/6 part 0.004048, sum -0.084516
term A: g_aibj       aibj +0.149761 Eh   ajbi +0.018982 Eh
term A: vvvv ladder  aibj -0.047773 Eh   ajbi -0.022184 Eh
term B               aibj -0.045121 Eh   ajbi -0.020489 Eh
term P C             aibj +0.120136 Eh   ajbi +0.100209 Eh
term P D             aibj -0.013187 Eh   ajbi -0.006379 Eh
term P E             aibj -0.163817 Eh   ajbi -0.070138 Eh
sum of terms: |aibj| 1e-12 Eh, |ajbi| 8e-12 Eh
energy of this quadruple 2(u g + u' g') = -0.039329 Eh
singlet-pair energy -0.11169040 Eh, triplet-pair energy -0.04220114 Eh
opposite-spin -0.12575745 Eh, same-spin -0.02813409 Eh
ALL CHECKS PASSED
```
